# Thermal dissociation of boron–hydrogen pairs in silicon, with and without retrapping: verification in Python

```python
# Result under test: a boron-hydrogen pair in silicon with barrier E and
# attempt rate nu has the mean lifetime tau = exp(E/kT)/nu, about 48 s at
# 400 K, if freed hydrogen is not retrapped.
# Symbols: kT thermal energy (eV), p success probability per attempt,
# N active acceptor density, W depletion width, F electric field,
# D and mu diffusivity and mobility of H+, c capture coefficient of B-.
# The program also sizes retrapping and other neglected effects.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

q = const.e
kB = const.k / q                      # eV/K
barrier = 1.28                        # eV
attempt_rate = 2.8e14                 # 1/s
T = 400.0                             # K
kT = kB * T


def lifetime(temperature, energy=barrier):
    return np.exp(energy / (kB * temperature)) / attempt_rate


b = barrier / kT
p = np.exp(-b)
tau = lifetime(T)
rate = 1 / tau
half_life = tau * np.log(2)
assert abs(tau - 48) < 0.5

# Thermal flux over the top of a cubic well, in units with kT = mass = 1.
# The tolerance covers the anharmonic correction, of order kT/barrier.


def well(s):
    return b * (3 * s**2 - 2 * s**3)


h = 1e-3
curvature = (well(h) - 2 * well(0) + well(-h)) / h**2
well_frequency = np.sqrt(curvature) / (2 * np.pi)
population = quad(lambda s: np.exp(-well(s)), -1, 1, points=[0])[0]
forward = quad(lambda v: v * np.exp(-v * v / 2), 0, 12)[0]
all_speeds = quad(lambda v: np.exp(-v * v / 2), -12, 12, points=[0])[0]
flux_rate = forward / all_speeds * np.exp(-well(1.0)) / population
flux_ratio = flux_rate / (well_frequency * p)
assert abs(flux_ratio - 1) < 0.01

# Survival counted attempt by attempt, and its time integral.


def survival(t):
    return np.exp(attempt_rate * t * np.log1p(-p))


mean_life = quad(survival, 0, 40 * tau, points=[tau, 5 * tau], limit=200)[0]
assert abs(mean_life / tau - 1) < 1e-6
assert abs(survival(half_life) - 0.5) < 1e-6

# Depletion layer of the example diode (SI units inside).
N = 1e15 * 1e6                        # 1/m^3
bending = 5.0                         # V
eps = 11.7 * const.epsilon_0
W = np.sqrt(2 * eps * bending / (q * N))


def field(x):
    return q * N * (W - x) / eps


F0 = field(0.0)
assert abs(quad(field, 0, W)[0] / bending - 1) < 1e-8

# Hydrogen motion, rough typical diffusion values.
D0 = 0.01                             # cm^2/s
migration = 0.5                       # eV
D = D0 * 1e-4 * np.exp(-migration / kT)
mu = D / kT                           # m^2/(V s)
c = mu * q / eps                      # m^3/s
transit = quad(lambda x: 1 / (mu * field(x)), 0, 0.9 * W)[0]
assert transit < 0.01 * tau

# Capture cross section q/(eps F): follow drift paths past one acceptor.
# Length unit sqrt(q/(4 pi eps F)); predicted critical offset in that unit:
length = np.sqrt(q / (4 * np.pi * eps * F0))
sigma0 = q / (eps * F0)
critical = np.sqrt(sigma0 / np.pi) / length


def direction(s, y):
    r3 = np.hypot(y[0], y[1])**3
    f = np.array([-y[0] / r3, 1 - y[1] / r3])
    return f / np.hypot(f[0], f[1])


def near_centre(s, y):
    return np.hypot(y[0], y[1]) - 0.1


near_centre.terminal = True


def captured(offset):
    path = solve_ivp(direction, (0, 60), [offset, -20.0], rtol=1e-7,
                     atol=1e-9, max_step=0.05, events=near_centre)
    assert path.success
    return len(path.t_events[0]) > 0


assert captured(0.985 * critical)
assert not captured(1.015 * critical)

# Uniform release of hydrogen, marched through thin slices with capture.


def net_loss(depth):
    return 1 - np.log(1 / (1 - depth))


turnover = 1 - np.exp(-1)
for depth in (0.1, 0.5, turnover):
    steps = 20000
    dx = depth * W / steps
    stream = 0.0
    for i in range(steps):
        sigma = q / (eps * field((i + 0.5) * dx))
        stream += dx - stream * N * sigma * dx
    marched = 1 - stream * N * q / (eps * field(depth * W))
    assert abs(marched - net_loss(depth)) < 1e-3

# Neutral silicon: release and recapture reach a balance.
capture_rate = c * N
free_fraction = rate / (rate + capture_rate)
exchange = np.array([[-rate, capture_rate], [rate, -capture_rate]])
after_tau = expm(exchange * tau) @ np.array([1.0, 0.0])
assert abs(after_tau[1] / free_fraction - 1) < 1e-6

# Lowering of a Coulomb barrier along the field (distance in nm).
lowering = 2 * np.sqrt(q * F0 / (4 * np.pi * eps))
top = minimize_scalar(
    lambda r: q / (4 * np.pi * eps * r * 1e-9) + F0 * r * 1e-9,
    bounds=(0.1, 100), method="bounded")
assert abs(top.fun / lowering - 1) < 1e-5
tau_lowered = lifetime(T, barrier - lowering)

# Tunnelling through a parabolic top with a rough quantum of energy.
quantum = 0.1                         # eV
u = quantum / kT
tunnel_factor = (u / 2) / np.sin(u / 2)


def transmitted(e):                   # e: energy from the top, units of kT
    return np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u))


tunnel_numeric = quad(transmitted, -30, 40, points=[0], limit=200)[0]
assert abs(tunnel_numeric / tunnel_factor - 1) < 1e-5

# Intrinsic carriers and breakdown, from rough reference values.
ni_300 = 1e10                         # 1/cm^3
gap = 1.12                            # eV
ni = ni_300 * (T / 300)**1.5 * np.exp(
    gap / 2 * (1 / (kB * 300) - 1 / kT))
breakdown = 0.3                       # MV/cm
F0_MVcm = F0 * 1e-8
assert ni < 0.05 * N * 1e-6 and F0_MVcm < breakdown

print(f"barrier: {barrier:.2f} eV")
print(f"attempt rate: {attempt_rate:.1e} 1/s")
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT:.6f} eV")
print(f"barrier / kT: {b:.3f}")
print(f"success probability per attempt: {p:.3e}")
print(f"dissociation rate: {rate:.5f} 1/s")
print(f"mean lifetime: {tau:.2f} s")
print(f"mean lifetime from attempt counting: {mean_life:.2f} s")
print(f"half-life: {half_life:.1f} s")
print(f"fraction intact after 48 s: {survival(48.0):.3f}")
print(f"flux rate / (f exp(-E/kT)), cubic well: {flux_ratio:.4f}")
kT_over_h = const.k * T / const.h
print(f"kT/h: {kT_over_h:.2e} 1/s")
print(f"attempt rate / (kT/h): {attempt_rate / kT_over_h:.1f}")
print(f"active acceptors: {N * 1e-6:.1e} 1/cm3")
print(f"total band bending: {bending:.1f} V")
print(f"relative permittivity: {eps / const.epsilon_0:.1f}")
print(f"depletion width: {W * 1e6:.2f} um")
print(f"surface field: {F0_MVcm:.4f} MV/cm")
print(f"H diffusion prefactor (rough): {D0:.2f} cm2/s")
print(f"H migration barrier (rough): {migration:.2f} eV")
print(f"H diffusivity: {D * 1e4:.2e} cm2/s")
print(f"H mobility: {mu * 1e4:.2e} cm2/Vs")
print(f"H drift time to 0.9 W: {transit:.3f} s")
print(f"capture coefficient: {c * 1e6:.2e} cm3/s")
print(f"capture time in neutral Si: {1 / capture_rate:.4f} s")
print(f"free H fraction in neutral Si: {free_fraction:.2e}")
print(f"capture cross section at surface: {sigma0 * 1e18:.0f} nm2")
print(f"relative net loss rate at 0.1 W: {net_loss(0.1):.3f}")
print(f"relative net loss rate at 0.5 W: {net_loss(0.5):.3f}")
print(f"depth where net loss changes sign: {turnover:.3f} W")
print(f"field lowering, upper estimate: {lowering:.4f} eV")
print(f"lifetime with that lowering: {tau_lowered:.1f} s")
print(f"barrier-top quantum (rough): {quantum:.2f} eV")
print(f"tunnelling rate factor: {tunnel_factor:.2f}")
print(f"lifetime with tunnelling factor: {tau / tunnel_factor:.1f} s")
print(f"lifetime, barrier -0.03 eV: {lifetime(T, barrier - 0.03):.1f} s")
print(f"lifetime, barrier +0.03 eV: {lifetime(T, barrier + 0.03):.1f} s")
print(f"lifetime at 390 K: {lifetime(390.0):.1f} s")
print(f"lifetime at 410 K: {lifetime(410.0):.1f} s")
print(f"lifetime at 300 K: {lifetime(300.0):.2e} s")
print(f"lifetime at 300 K: {lifetime(300.0) / const.day:.0f} days")
print(f"intrinsic density at 300 K (rough): {ni_300:.0e} 1/cm3")
print(f"band gap used (rough): {gap:.2f} eV")
print(f"intrinsic density at 400 K: {ni:.1e} 1/cm3")
print(f"intrinsic / acceptor density: {ni / (N * 1e-6):.4f}")
print(f"breakdown field (rough): {breakdown:.1f} MV/cm")
print(f"surface field / breakdown field: {F0_MVcm / breakdown:.2f}")
print("no test failed")
```

Output:

```
barrier: 1.28 eV
attempt rate: 2.8e+14 1/s
temperature: 400 K
thermal energy kT: 0.034469 eV
barrier / kT: 37.134
success probability per attempt: 7.460e-17
dissociation rate: 0.02089 1/s
mean lifetime: 47.88 s
mean lifetime from attempt counting: 47.88 s
half-life: 33.2 s
fraction intact after 48 s: 0.367
flux rate / (f exp(-E/kT)), cubic well: 0.9962
kT/h: 8.33e+12 1/s
attempt rate / (kT/h): 33.6
active acceptors: 1.0e+15 1/cm3
total band bending: 5.0 V
relative permittivity: 11.7
depletion width: 2.54 um
surface field: 0.0393 MV/cm
H diffusion prefactor (rough): 0.01 cm2/s
H migration barrier (rough): 0.50 eV
H diffusivity: 5.02e-09 cm2/s
H mobility: 1.45e-07 cm2/Vs
H drift time to 0.9 W: 0.102 s
capture coefficient: 2.25e-14 cm3/s
capture time in neutral Si: 0.0444 s
free H fraction in neutral Si: 9.27e-04
capture cross section at surface: 393 nm2
relative net loss rate at 0.1 W: 0.895
relative net loss rate at 0.5 W: 0.307
depth where net loss changes sign: 0.632 W
field lowering, upper estimate: 0.0440 eV
lifetime with that lowering: 13.4 s
barrier-top quantum (rough): 0.10 eV
tunnelling rate factor: 1.46
lifetime with tunnelling factor: 32.8 s
lifetime, barrier -0.03 eV: 20.1 s
lifetime, barrier +0.03 eV: 114.3 s
lifetime at 390 K: 124.1 s
lifetime at 410 K: 19.4 s
lifetime at 300 K: 1.14e+07 s
lifetime at 300 K: 132 days
intrinsic density at 300 K (rough): 1e+10 1/cm3
band gap used (rough): 1.12 eV
intrinsic density at 400 K: 3.5e+12 1/cm3
intrinsic / acceptor density: 0.0035
breakdown field (rough): 0.3 MV/cm
surface field / breakdown field: 0.13
no test failed
```
